\section*{Why tight-binding masses need the second derivative of the Hamiltonian}

\section*{Question}

In k.p theory the inverse effective mass of a band is the inverse free mass plus a sum over couplings to other bands. A tight-binding matrix $H(k)$ also has bands that couple to one another, but it contains no free-electron term. What takes the place of $\hbar^2/m$, why may the free mass not simply be put back, and what does this imply when one tries to fit an electron mass and a hole mass with the same small set of hoppings?

\section*{Answer}

\subsection*{The mechanism: atoms far apart}

Take a row of atoms so far apart that no electron can hop. Each band formed from a bound level is flat, $E''(k)=0$, and its effective mass is infinite. The full theory and the tight-binding model both give this result, but by different routes.

In the full theory the free term $\hbar^2/m$ is present, and the couplings to all other levels of the atom, the unbound ones included, cancel it. In a tight-binding model with one orbital per atom those other levels are absent. If $\hbar^2/m$ were kept, nothing could cancel it, and an electron that cannot leave its atom would be given the free mass. The model avoids this because its $1\times1$ matrix does not depend on $k$, so its second derivative vanishes. The second derivative thus already holds the free term together with the effect of the levels left out. The rest of the answer makes this precise for bands that do disperse.

\subsection*{The mass formula for any matrix}

Let $H(k)$ be Hermitian, written in an orthonormal basis, with a non-degenerate eigenvector $|n\rangle$ of energy $E_n$ at the chosen $k$. The problem is one-dimensional and spin is left out. Primes denote derivatives with respect to $k$. For a small change $q$,
\begin{equation}
H(k+q)=H+qH'+\tfrac12q^2H''+\dots
\end{equation}
Treat everything after the first term as a perturbation. To order $q^2$, the term $\tfrac12q^2H''$ enters in first-order perturbation theory and $qH'$ enters in first and second order:
\begin{equation}
E_n(k+q)=E_n+q\langle n|H'|n\rangle+q^2\Big[\tfrac12\langle n|H''|n\rangle+\sum_{m\neq n}\frac{|\langle n|H'|m\rangle|^2}{E_n-E_m}\Big]+\dots
\end{equation}
The coefficient of $q^2$ is $E_n''/2$. With the definition $\hbar^2/m_n^*=E_n''$,
\begin{equation}
\frac{\hbar^2}{m_n^*}=\langle n|H''|n\rangle+2\sum_{m\neq n}\frac{|\langle n|H'|m\rangle|^2}{E_n-E_m}.
\label{mass}
\end{equation}
Nothing has been assumed about where the matrix comes from. The two theories differ in what they supply for $H'$ and $H''$.

\subsection*{What the full Hamiltonian supplies}

For an electron in a local periodic potential, write the Bloch function as $e^{ikx}u(x)$ with $u$ periodic. Then $u$ is an eigenfunction of
\begin{equation}
H(k)=e^{-ikx}\Big(\frac{p^2}{2m}+V\Big)e^{ikx}=\frac{(p+\hbar k)^2}{2m}+V(x),
\end{equation}
and therefore
\begin{equation}
H'=\frac{\hbar(p+\hbar k)}{m},\qquad H''=\frac{\hbar^2}{m}.
\end{equation}
Between different eigenfunctions at the same $k$ the constant $\hbar k$ drops out by orthogonality, and (\ref{mass}) becomes the k.p formula
\begin{equation}
E_n''=\frac{\hbar^2}{m}+\frac{2\hbar^2}{m^2}\sum_{r\neq n}\frac{|p_{nr}|^2}{E_n-E_r}.
\label{kp}
\end{equation}

An incomplete basis does not by itself remove the free term. If one keeps a few zone-centre functions $u_n$ and uses them at every $k$, the matrix is
\begin{equation}
H_{nr}(k)=\Big(E_n+\frac{\hbar^2k^2}{2m}\Big)\delta_{nr}+\frac{\hbar k}{m}p_{nr},
\end{equation}
and $H''$ is still $\hbar^2/m$. What this truncated k.p matrix lacks is the coupling to the bands left out.

\subsection*{What tight binding supplies}

A tight-binding basis consists of Bloch sums of orthonormal orbitals, and these change with $k$. If $T_R$ is the matrix of Hamiltonian elements between orbitals in cells a distance $R$ apart,
\begin{equation}
H(k)=\sum_RT_Re^{ikR},\qquad H''(k)=-\sum_RR^2\,T_Re^{ikR}.
\label{hop}
\end{equation}
The second derivative is the hopping matrix weighted by the square of the distance. Its average over the Brillouin zone is zero: the term $R=0$ carries the factor $R^2=0$, and every other exponential averages to zero. A positive constant such as $\hbar^2/m$ has a positive average. Hence no tight-binding matrix of this form can have $H''=\hbar^2/m$ at all $k$.

The content of $H''$ follows if the model reproduces $N$ bands of the full problem that are separated by gaps from all others. The trace of a matrix is the sum of its eigenvalues, so $\operatorname{Tr}H''=\sum_nE_n''$. Insert (\ref{kp}) for each of the $N$ bands. Two bands $n$ and $r$ inside the group contribute
\begin{equation}
\frac{|p_{nr}|^2}{E_n-E_r}+\frac{|p_{rn}|^2}{E_r-E_n}=0,
\end{equation}
so that only couplings to bands outside the group survive:
\begin{equation}
\operatorname{Tr}H''=\frac{N\hbar^2}{m}+\frac{2\hbar^2}{m^2}\sum_{n\,\mathrm{in}}\ \sum_{r\,\mathrm{out}}\frac{|p_{nr}|^2}{E_n-E_r}.
\label{trace}
\end{equation}
This is the replacement for the free mass: the free term of each band plus the push of the remote bands. Since the left side averages to zero over the zone, the remote part must average to $-N\hbar^2/m$. For atoms far apart the cancellation holds at every $k$, which is the case we began with.

The statement concerns the trace. Single elements of $H''$ depend on how the basis is chosen. A $k$-dependent unitary change of basis, for instance a different phase convention for orbitals at different positions in the cell, shifts weight between the two terms of (\ref{mass}) but leaves the eigenvalues and the trace unchanged.

\subsection*{Why the free mass cannot be put back by hand}

One might still try $\hbar^2/m$ together with the tight-binding $H'$. This fails for two reasons. First, whatever $H'$ is, the interband terms of (\ref{mass}) cancel in pairs when summed over the $N$ bands, so the curvatures would add up to $N\hbar^2/m$ and the remote part of (\ref{trace}) would be lost. With one orbital per cell this is the whole fault. Second, with several orbitals $\hbar^{-1}H'$ is in general not the full velocity. Let $|w_a(k)\rangle$ be the periodic parts of the Bloch sums, so that $H_{ab}=\langle w_a|H(k)|w_b\rangle$, where $H(k)$ inside the bracket is the full operator. Define
\begin{equation}
A_{ab}=i\langle w_a|\partial_kw_b\rangle,\qquad P_{ab}=\frac{\hbar}{m}\langle w_a|p+\hbar k|w_b\rangle .
\end{equation}
Orthonormality makes $A$ Hermitian, so $\langle w_c|\partial_kw_b\rangle=-iA_{cb}$ and $\langle\partial_kw_a|w_c\rangle=iA_{ac}$. Because the $w$'s span whole bands, the operator acts within the group: $H(k)|w_b\rangle=\sum_c|w_c\rangle H_{cb}$. Differentiating all three factors of $H_{ab}$ gives
\begin{equation}
H'=P+iAH-iHA,\qquad\text{or}\qquad P=H'-i[A,H].
\label{vel}
\end{equation}
The matrix $A$ contains the dipole between orbitals on the same atom. That dipole contributes to the true momentum but not to any hopping. The pairs ($\hbar^2/m$, true momentum with all bands) and ($H''$, $H'$) are two divisions of the same curvature, and one member of each cannot be combined.

A case with known bands shows the size of the effect. Take $V(x)=-2V_G\cos(2\pi x/a)$ with $V_G=6.0$ eV and $a=0.50$ nm, solve it in plane waves, and construct a two-orbital matrix that reproduces the two lowest bands. Its s-like and p-like orbitals are made by projecting the trial functions $e^{-x^2/2\sigma^2}$ and $(x/\sigma)e^{-x^2/2\sigma^2}$, with $\sigma=0.08$ nm, onto these bands and orthonormalizing the result symmetrically. At $k=0$ the two bands lie 10.555 eV apart. Curvatures below are in units of $\hbar^2/m_0$, with $m_0$ the free mass $m$.

\begin{center}
\begin{tabular}{lrr}
 & band 1 & band 2\\
plane waves, all bands & $0.0525$ & $-1.2837$\\
two-state k.p & $0.0546$ & $1.9454$\\
tight binding, $H''$ part & $0.0596$ & $-1.2908$\\
tight binding, $H'$ part & $-0.0071$ & $0.0071$
\end{tabular}
\end{center}

The two tight-binding parts add up to the plane-wave values. How the curvature divides between them depends on the orbitals: another $\sigma$ gives different parts with the same sums. Two-state k.p gives band 2 the wrong sign, because the third band, 6.119 eV above it, is missing. The trace of $H''$ is $-1.231$, which is $2-3.231$, the free terms plus the remote part of (\ref{trace}). Averaged over the zone, the remote part is $-2.000$, as required.

For these orbitals the interband element of $H'$ is 0.053 eV\,nm in magnitude, while that of $\hbar p/m$ is 0.617 eV\,nm. The difference is the dipole term of (\ref{vel}), in which $A_{sp}$ at $k=0$ is the sum of the s--p dipole elements over all cells and comes mostly from the pair on the same atom: $0.0635\ \text{nm}\times10.555\ \text{eV}=0.670$ eV\,nm, of opposite sign to the hopping term, and $0.670-0.053=0.617$. Combining $\hbar^2/m$ with the tight-binding $H'$ would give band 1 a curvature of $1-0.007=0.993$ instead of 0.0525. Putting the true momentum in place of $H'$ gives the two-state k.p row of the table: band 1 is then nearly right, but band 2 is still wrong, because the two curvatures add up to 2 instead of $-1.231$.

\subsection*{The two-orbital chain}

Now take the smallest model with an electron and a hole: one s and one p orbital per site, spacing $a$, orthonormal, with nearest-neighbour hopping. The p orbital is odd, so the s--p hopping changes sign with direction, and $V_{sp}(e^{ika}-e^{-ika})=2iV_{sp}\sin ka$. The matrix elements are
\begin{align}
H_{ss}&=E_s+2V_{ss}\cos ka,\\
H_{pp}&=E_p+2V_{pp}\cos ka,\\
H_{sp}&=2iV_{sp}\sin ka=H_{ps}^* .
\end{align}
At $k=0$ the orbitals do not mix. Let the s level lie above the p level there by the gap $E_g$. The derivatives are $H''_{ss}=-2a^2V_{ss}$, $H''_{pp}=-2a^2V_{pp}$ and $H'_{sp}=2iaV_{sp}$, so that $2|H'_{sp}|^2=8a^2V_{sp}^2$. Equation (\ref{mass}) gives
\begin{equation}
\frac{\hbar^2}{m_s}=-2a^2V_{ss}+\frac{8a^2V_{sp}^2}{E_g},\qquad
\frac{\hbar^2}{m_p}=-2a^2V_{pp}-\frac{8a^2V_{sp}^2}{E_g}.
\label{sp}
\end{equation}

The hoppings $V_{ss}$ and $V_{pp}$ are not free if the model must also give the right energies at the zone boundary $k=\pi/a$. There $\sin ka=0$ and $\cos ka=-1$, so the levels are $E_s-2V_{ss}$ and $E_p-2V_{pp}$. Let $W_s$ and $W_p$ be the level at the boundary minus the level at the centre. Then $W_s=-4V_{ss}$ and $W_p=-4V_{pp}$. With the electron mass $m_e=m_s$ and the hole mass $m_h=-m_p$, (\ref{sp}) reads
\begin{equation}
\frac{\hbar^2}{m_e}=\frac{a^2W_s}{2}+\frac{8a^2V_{sp}^2}{E_g},\qquad
\frac{\hbar^2}{m_h}=-\frac{a^2W_p}{2}+\frac{8a^2V_{sp}^2}{E_g}.
\label{eh}
\end{equation}
Subtraction removes $V_{sp}$:
\begin{equation}
\frac1{m_e}-\frac1{m_h}=\frac{a^2}{2\hbar^2}\,(W_s+W_p).
\label{lock}
\end{equation}
This is the trace of $H''$ at $k=0$ divided by $\hbar^2$. The interband coupling makes both carriers lighter by the same amount of inverse mass and cannot change the difference.

The boundary adds no freedom. The gap there is $E_X=E_g+W_s-W_p$, the cosine terms change sign, and
\begin{equation}
E_s''=-\frac{a^2W_s}{2}+\frac{8a^2V_{sp}^2}{E_X},\qquad
E_p''=-\frac{a^2W_p}{2}-\frac{8a^2V_{sp}^2}{E_X}.
\label{edge}
\end{equation}
With $a$ given, four level energies fix $E_s$, $E_p$, $V_{ss}$ and $V_{pp}$. Four masses then depend on the single number $V_{sp}^2$.

That number cannot be negative. For $W_s>0$ and $W_p<0$, (\ref{eh}) therefore sets upper limits,
\begin{equation}
m_e\le\frac{2\hbar^2}{a^2W_s},\qquad m_h\le\frac{2\hbar^2}{a^2|W_p|},
\label{cap}
\end{equation}
reached at $V_{sp}=0$, where each band is a plain cosine. In the opposite limit of a small gap at fixed $V_{sp}\neq0$, the interband term dominates (\ref{eh}) and both masses approach $\hbar^2E_g/(8a^2V_{sp}^2)$. Their ratio tends to one, while the difference of their inverses keeps the value (\ref{lock}). At $E_g=0$ the levels are degenerate, the bands become linear in $k$ for $V_{sp}\neq0$, and the mass formula no longer applies.

\subsection*{Numbers: one mass fits, the other does not}

Take round parameters: $a=0.50$ nm, $E_g=1.50$ eV, $W_s=2.00$ eV, $W_p=-3.00$ eV. The targets are $m_e=0.10\,m_0$ and $m_h=0.50\,m_0$. The level energies give $V_{ss}=-0.500$ eV and $V_{pp}=0.750$ eV.

With $\hbar^2/m_0=0.0762$ eV\,nm$^2$, the electron target requires $\hbar^2/m_e=0.762$ eV\,nm$^2$. The $H''$ part supplies $a^2W_s/2=0.250$ eV\,nm$^2$, and the remaining 0.512 must come from the coupling:
\begin{equation}
V_{sp}^2=\frac{0.512\times1.50}{8\times0.25}\ \text{eV}^2=0.384\ \text{eV}^2,\qquad V_{sp}=0.620\ \text{eV}.
\end{equation}
In units of $1/m_0$ the inverse electron mass is $3.281+6.719=10.00$. The hole then has no freedom left: $4.921+6.719=11.64$, or
\begin{equation}
m_h=0.086\,m_0=7.8\times10^{-32}\ \text{kg},
\end{equation}
smaller than the target by a factor of 5.8. Equation (\ref{lock}) shows why. The level energies fix $m_0/m_e-m_0/m_h$ at $-1.64$, whereas the targets ask for $10-2=+8$. Not even the sign agrees.

Changing $V_{sp}$ does not rescue the fit. With the level energies held, the limits (\ref{cap}) are $0.305\,m_0$ for the electron and $0.203\,m_0$ for the hole, so a hole mass of $0.50\,m_0$ is out of reach. Minimizing the sum of squared logarithmic errors of the two masses gives $V_{sp}=0.257$ eV, with $m_e=0.225\,m_0$ and $m_h=0.165\,m_0$; both are wrong by more than a factor of two.

The same chain, with $V_{sp}=0.620$ eV held, shows what happens when the second derivative is mishandled. Without $H''$ both masses are $1/6.719=0.149$ in units of $m_0$. With $\hbar^2/m_0$ in its place they are $1/(6.719+1)=0.130$ and $1/(6.719-1)=0.175$. The chain's own bands have 0.100 and 0.086, so the second recipe even reverses which carrier is heavier.

\subsection*{What must be given up}

The first way out is to release the zone-boundary energies. By (\ref{lock}) the targets need
\begin{equation}
W_s+W_p=\frac{2\hbar^2}{a^2m_0}\times8=4.88\ \text{eV}
\end{equation}
instead of $-1.00$ eV. One such fit has $W_p=-1.00$ eV, $W_s=5.88$ eV and $V_{sp}=0.143$ eV. Both masses and the gap are then right, but the upper level at the boundary stands at $1.50+5.88=7.38$ eV above the valence top instead of 3.50 eV, and the lower one at $-1.00$ eV instead of $-3.00$ eV.

The second way is to change the trace of $H''$ by longer hopping between like orbitals. A second-neighbour p--p hopping $V_2$ adds $2V_2\cos2ka$ to $H_{pp}$. This equals $2V_2$ at both the centre and the boundary, so replacing $E_p$ by $E_p-2V_2$ keeps all four levels. The added curvature is $-8a^2V_2$ at both points. The p band at $k=0$ must go from $-11.64$ to $-2.00$ in units of $\hbar^2/m_0$, a change of $+9.64$, or 0.735 eV\,nm$^2$. Hence
\begin{equation}
V_2=-\frac{0.735}{8\times0.25}\ \text{eV}=-0.367\ \text{eV}.
\end{equation}
This is half the size of $V_{pp}$, hardly a small correction. It also has a price. At the boundary (\ref{edge}) gave the p band a mass of $0.297\,m_0$; the same added curvature now reduces it to $0.077\,m_0$. The valence top stays at $k=0$.

Longer s--p hopping does not help. It is off-diagonal, so at any range it leaves the trace of $H(k)$, and with it the sum of the two curvatures, unchanged at every $k$.

\subsection*{Where the restriction ends}

The trace runs over all bands of the model. With a third orbital per site, the sum of three curvatures is tied to the like-orbital hoppings, and the third band can take up the difference that (\ref{lock}) forbids, provided its level lies on the right side. By (\ref{mass}), an s-like third level that couples to the p band makes the hole heavier if it lies below the p level, and lighter if it lies above. The first holds only while the coupling is weak enough to leave the p curvature negative; a stronger coupling turns it positive, and the p band then no longer has its maximum at $k=0$. Orthonormality matters too. With an overlap matrix $S(k)$ the sum of the energies is $\operatorname{Tr}(S^{-1}H)$, whose second derivative contains derivatives of $S$, and (\ref{lock}) no longer holds as written.

The chosen gap and electron mass are of the size found in GaAs and InP; other direct-gap III--V semiconductors can have much smaller values of both. The heavy-hole mass in these crystals depends on direction, and $0.5\,m_0$ gives only its order of size. The values of $a$, $W_s$ and $W_p$ are simply round. In particular, $a$ is close to the cubic lattice constant of such a crystal, whereas the crystal's zone boundary along a cubic axis is set by the spacing of equivalent lattice planes, which is half the cubic constant. The chain's zone boundary therefore does not stand for the crystal's. One assumption that such crystals break is the single p orbital. They have three, and for motion along a cubic axis the two perpendicular ones do not mix with s, by symmetry. The chain's hole, which does mix, corresponds to a light hole. The target of $0.50\,m_0$ thus asks the chain for a carrier it does not contain. The size of the misfit, a factor of 5.8, and the mass limits (\ref{cap}) depend also on the values chosen for $a$, $W_s$ and $W_p$. Spin--orbit coupling, which mixes the p orbitals, is also left out and is not estimated here.

Two smaller effects can be sized for the chain fitted to the electron mass. At the $k$ where the parabola has risen by $k_BT=25.9$ meV (300 K), the band has risen by 25.3 meV, 2\% less; where the parabola has risen by 100 meV, the band is 7\% lower. If the gap shrinks by 0.1 eV with all hoppings held, the interband term grows as $1/E_g$ and the masses fall to $0.095\,m_0$ and $0.083\,m_0$, by 5\% and 4\%. Both effects are far smaller than the misfit of the hole mass. The numerical output below lists the values used.

\section*{Table of computed values}
\begin{verbatim}
hbar^2/m0 = 0.07620 eV nm^2
COSINE POTENTIAL, two lowest bands, k = 0
lattice constant = 0.50 nm, Fourier strength = 6.0 eV
gap band 1-2 = 10.555 eV, gap 2-3 = 6.119 eV
exact m0/m*: band 1 0.0525, band 2 -1.2837
two-state k.p m0/m*: 0.0546, 1.9454
H'' part of m0/m*: 0.0596, -1.2908
H' part of m0/m*: -0.0071, 0.0071
trace of H'' = -1.2312 hbar^2/m0
remote-band part at k = 0: -3.2312 hbar^2/m0
remote-band part, zone mean: -2.000000 hbar^2/m0
|H'_sp| = 0.0534 eV nm, |hbar p_sp/m0| = 0.6166 eV nm
dipole |A_sp| = 0.0635 nm
S-P CHAIN, masses in m0
gap = 1.50 eV, W_s = 2.00 eV, W_p = -3.00 eV
targets: m_e = 0.10, m_h = 0.50
V_ss = -0.500 eV, V_pp = 0.750 eV, V_sp = 0.6197 eV
E_s = 2.50 eV, E_p = -1.50 eV
H'' part of m0/m: s 3.281, p -4.921
H' part of m0/m: s 6.719, p -6.719
electron fit: m_e = 0.1000, m_h = 0.0859
hole mass in SI = 7.826e-32 kg
locked m0/m_e - m0/m_h = -1.640
target m0/m_e - m0/m_h = 8.000
ceilings: m_e = 0.3048, m_h = 0.2032
best compromise: V_sp = 0.2574 eV, m_e = 0.2252, m_h = 0.1645
H'' dropped: m_e = 0.1488, m_h = 0.1488
H'' set to hbar^2/m0: m_e = 0.1295, m_h = 0.1749
zone-boundary band masses: s -0.5779, p 0.2967
both masses need W_s + W_p = 4.877 eV, not -1.000 eV
such a fit: W_s = 5.877 eV, W_p = -1.000 eV, V_sp = 0.1434 eV
second-neighbour p-p hopping needed = -0.3673 eV
E_p with that hopping = -0.7654 eV
zone-boundary band masses then: s -0.5779, p 0.0769
NEGLECTED EFFECTS, electron-fit chain
kT at 300 K = 0.02585 eV, true rise there = 0.02532 eV
parabolic rise 0.10000 eV, true rise = 0.09269 eV
gap smaller by 0.1 eV: m_e = 0.0954, m_h = 0.0825
\end{verbatim}
